**Amorphous fraction from direct impact and stimulated growth**

The program tests $f=1-(a+s)/[s+a\,e^{(a+s)D}]$, where $f$ is the amorphous fraction, $D$ the ion dose, $a$ the direct-impact cross section and $s$ the stimulated one. It asserts agreement with numerical integration of the rate law for four pairs of cross sections; the largest difference is $3.2\times10^{-11}$. Further assertions cover the dose formula by quadrature, the single-hit law by randomly thrown discs, the first correction for weak stimulation, and the inflection, which is absent in the tested cases with $s\le a$. A master equation for well-mixed cells shows the mean-field error halving when the number of cells doubles from 800 to 1600. For $a=0.05$ nm² and $s=0.80$ nm², the doses for 50% and 99% amorphization are $3.40\times10^{14}$ and $8.74\times10^{14}$ cm⁻². In one random run on a cubic lattice, stimulation by nearest neighbours alone raises these doses by 13% and 14%; the last digits vary between runs, and the size of the delay depends on the lattice and on $s/a$. The output also sizes depth variation, an assumed recovery, beam heating, thermal regrowth and sputtering, using rough inputs for silicon.

## Program and output

```python
"""Amorphous fraction f after ion dose D, starting from a crystal.
Rate law:  df/dD = (a + s*f)*(1 - f)
Result:    f = 1 - (a+s)/(s + a*exp((a+s)*D))
a = direct-impact cross section (nm^2), s = stimulated cross section (nm^2),
D = dose (ions/nm^2; 1/nm^2 = 1e14/cm^2).
An inflection at positive dose exists only for s > a.
For s -> 0 the result is the single-hit law 1 - exp(-a*D).
"""
import numpy as np
from scipy.constants import e as charge, k as boltzmann
from scipy.integrate import quad, solve_ivp
from scipy.sparse import diags
from scipy.sparse.linalg import expm_multiply
from scipy.spatial import cKDTree


def fraction(dose, a, s):
    return 1 - (a + s) / (s + a * np.exp((a + s) * dose))


def dose_for(f, a, s):
    return np.log((a + s * f) / (a * (1 - f))) / (a + s)


def integrate(doses, a, s, recovery=0.0):
    """Numerical solution of the rate law, with optional loss recovery*f."""
    sol = solve_ivp(lambda D, f: (a + s * f) * (1 - f) - recovery * f,
                    (0, doses[-1]), [0.0], t_eval=doses, method="DOP853",
                    rtol=1e-11, atol=1e-14)
    assert sol.success
    return sol.y[0]


a, s = 0.05, 0.80
S = a + s
rng = np.random.default_rng(12345)

# Closed form against numerical integration, on both sides of s = a
grid = np.linspace(0, 15, 1501)
ode_error = 0.0
for a_test, s_test in [(a, s), (0.05, 0.03), (0.3, 0.3), (0.2, 1.5)]:
    difference = integrate(grid, a_test, s_test) - fraction(grid, a_test, s_test)
    ode_error = max(ode_error, np.max(np.abs(difference)))
assert ode_error < 1e-8

# Dose needed for a given fraction, against direct quadrature
for target in (0.1, 0.5, 0.99):
    area = quad(lambda f: 1 / ((a + s * f) * (1 - f)), 0, target)[0]
    assert abs(area - dose_for(target, a, s)) < 1e-7

# Single-hit law from discs of area a thrown at random on a periodic plane
side = 60.0
single_half = np.log(2) / a
count = rng.poisson(single_half * side**2)
tree = cKDTree(rng.random((count, 2)) * side, boxsize=side)
distance, _ = tree.query(rng.random((40000, 2)) * side)
covered = np.mean(distance < np.sqrt(a / np.pi))
assert abs(covered - (1 - np.exp(-a * single_half))) < 0.015  # sampling noise

# First correction to the single-hit law for weak stimulation
ratio_small = 1e-3
x = np.array([0.0, 0.5, 1.0, 2.0, 4.0])
numeric = (integrate(x, 1.0, ratio_small) - (1 - np.exp(-x))) / ratio_small
assert np.max(np.abs(numeric - np.exp(-x) * (x - 1 + np.exp(-x)))) < 2e-3

# Master equation for N well-mixed cells: mean-field error must fall as 1/N
dose80 = dose_for(0.8, a, s)
cell_errors = []
for cells in (800, 1600):
    n = np.arange(cells + 1)
    rate = (cells - n) * (a + s * n / cells)
    generator = diags([-rate, rate[:-1]], [0, -1], format="csc")
    start = np.zeros(cells + 1)
    start[0] = 1.0
    probability = expm_multiply(generator * dose80, start)
    assert abs(probability.sum() - 1) < 1e-8
    mean = probability @ n / cells
    cell_errors.append(mean - fraction(dose80, a, s))
assert cell_errors[0] < 0 and 1.8 < cell_errors[0] / cell_errors[1] < 2.2

# Inflection, greatest slope and initial curvature from the numerical solution
f_numeric = integrate(grid, a, s)
slope = np.gradient(f_numeric, grid)
peak = np.argmax(slope)
dose_inflection = np.log(s / a) / S
f_inflection = (s - a) / (2 * s)
slope_max = S**2 / (4 * s)
assert abs(grid[peak] - dose_inflection) < 0.02
assert abs(f_numeric[peak] - f_inflection) < 0.005
assert abs(slope[peak] - slope_max) < 1e-4
coarse = np.linspace(0, 40, 401)
for s_test in (0.0, 0.03, 0.05):
    assert np.all(np.diff(integrate(coarse, 0.05, s_test), 2) < 0)
tiny = 0.01
curvature = 2 * (integrate(np.array([0, tiny]), a, s)[-1] - a * tiny) / tiny**2
assert abs(curvature / (a * (s - a)) - 1) < 0.01


# Neglected effect: stimulation by nearest neighbours only
def lattice_run(local, step=0.01, size=40):
    """Random conversion of cubic cells; control run uses the global fraction."""
    state = np.zeros((size, size, size), dtype=bool)
    history = [0.0]
    while history[-1] < 0.99:
        if local:
            occupied = state.astype(np.float32)
            neighbours = sum(np.roll(occupied, shift, axis)
                             for axis in range(3) for shift in (-1, 1)) / 6
        else:
            neighbours = history[-1]
        chance = -np.expm1(-(a + s * neighbours) * step)
        state |= rng.random(state.shape, dtype=np.float32) < chance
        history.append(state.mean())
    return step * np.arange(len(history)), np.array(history)


mixed_dose, mixed_f = lattice_run(False)
control_error = np.max(np.abs(mixed_f - fraction(mixed_dose, a, s)))
assert control_error < 0.02  # sampling noise and finite dose step
local_dose, local_f = lattice_run(True)
assert np.all(local_f < fraction(local_dose, a, s) + 0.01)
local50, local99 = [local_dose[np.argmax(local_f >= f)] for f in (0.5, 0.99)]
dose50, dose99 = dose_for(0.5, a, s), dose_for(0.99, a, s)
assert local50 > dose50

# Neglected effect: depth profile of damage (rough Gaussian)
depth_peak, depth_width = 100.0, 50.0  # nm


def profile(z):
    return np.exp(-(z - depth_peak)**2 / (2 * depth_width**2))


half_band = depth_width * np.sqrt(2 * np.log(dose99 / dose50))
edges = depth_peak - half_band, depth_peak + half_band
for z in edges:
    g = profile(z)
    assert abs(integrate(np.array([0, dose99]), g * a, g * s)[-1] - 0.5) < 1e-7
thickness = quad(lambda z: fraction(profile(z) * dose99, a, s), 0, 400)[0]

# Neglected effect: recovery proportional to f (assumed strength)
recovery = 0.05
roots = np.roots([-s, s - a - recovery, a])
saturation = roots[(roots > 0) & (roots < 1)][0]
long_grid = np.linspace(0, 60, 6001)
recovering = integrate(long_grid, a, s, recovery)
assert abs(recovering[-1] - saturation) < 1e-7
recovery50 = np.interp(0.5, recovering, long_grid) if np.all(
    np.diff(recovering[:1001]) > 0) else np.nan
recovery50 = np.interp(0.5, recovering[:1001], long_grid[:1001])

# Heating, regrowth, sputtering and composition (rough silicon inputs)
energy_keV, damage_keV = 100.0, 50.0
flux = 0.01                  # ions/nm^2/s
wafer_cm, heat_capacity = 0.07, 1.65  # cm, J/cm^3/K
atom_density = 8 / 0.543**3  # atoms/nm^3
heat = dose99 * 1e14 * energy_keV * 1e3 * charge
temperature_rise = heat / (wafer_cm * heat_capacity)
hot = 300 + temperature_rise
regrowth_speed = 3e15 * np.exp(-2.7 * charge / (boltzmann * hot))  # nm/s
regrowth = regrowth_speed * dose99 / flux
damage_per_atom = (dose50 * damage_keV * 1e3
                   / (np.sqrt(2 * np.pi) * depth_width * atom_density))
sputtered = dose99 * 1.0 / atom_density  # one atom removed per ion
implanted_percent = 100 * dose99 / (np.sqrt(2 * np.pi) * depth_width
                                    * atom_density)
weaker99 = dose_for(0.99, a, 0.8 * s)

print(f"direct cross section a = {a:.2f} nm^2")
print(f"stimulated cross section s = {s:.2f} nm^2; a+s = {S:.2f} nm^2")
print("dose (1/nm^2), f, single-hit f:")
for dose in (1, 2, 3, 4, 6, 8):
    print(f"  {dose:d}  {fraction(dose, a, s):.4f}  {1-np.exp(-a*dose):.4f}")
print(f"dose for f=0.50: {dose50:.3f} /nm^2 = {dose50*1e14:.2e} /cm^2")
print(f"dose for f=0.99: {dose99:.3f} /nm^2 = {dose99*1e14:.2e} /cm^2")
print(f"single-hit dose for f=0.50: {single_half:.2f} /nm^2")
print(f"single-hit dose for f=0.99: {np.log(100)/a:.2f} /nm^2")
print(f"inflection dose: {dose_inflection:.3f} /nm^2")
print(f"inflection fraction: {f_inflection:.4f}")
print(f"greatest slope: {slope_max:.4f} nm^2")
print(f"largest closed-form minus ODE error: {ode_error:.1e}")
print(f"disc-throwing coverage at single-hit half dose: {covered:.4f}")
print(f"master equation compared at dose: {dose80:.3f} /nm^2 (f=0.80)")
print(f"  mean-field shift, 800 cells: {cell_errors[0]:.5f}")
print(f"  mean-field shift, 1600 cells: {cell_errors[1]:.5f}")
print(f"well-mixed lattice, largest error in f: {control_error:.4f}")
print(f"neighbour lattice, dose for f=0.50: {local50:.2f} /nm^2")
print(f"neighbour lattice, dose for f=0.99: {local99:.2f} /nm^2")
print(f"  ratios to closed form: {local50/dose50:.2f}, {local99/dose99:.2f}")
print(f"damage peak, width (rough): {depth_peak:.0f}, {depth_width:.0f} nm")
print(f"band edges at 99% dose: {edges[0]:.0f}, {edges[1]:.0f} nm")
print(f"integrated amorphous thickness: {thickness:.0f} nm")
print(f"assumed recovery cross section: {recovery:.2f} nm^2")
print(f"  saturation fraction: {saturation:.3f}")
print(f"  dose for f=0.50: {recovery50:.2f} /nm^2")
print(f"99% dose if s is 20% smaller: {weaker99:.2f} /nm^2")
print(f"ion energy, damage part (rough): {energy_keV:.0f}, {damage_keV:.0f} keV")
print(f"peak damage energy at 50% dose: {damage_per_atom:.0f} eV/atom")
print(f"wafer thickness: {wafer_cm*10:.1f} mm")
print(f"heat capacity (rough): {heat_capacity:.2f} J/cm^3/K")
print(f"beam heat at 99% dose: {heat:.1f} J/cm^2")
print(f"uncooled temperature rise from 300 K: {temperature_rise:.0f} K")
print(f"flux: {flux*1e14:.0e} /cm^2/s; time: {dose99/flux:.0f} s")
print(f"thermal regrowth at hottest point: {regrowth:.0e} nm")
print(f"sputtered depth at one atom per ion: {sputtered:.2f} nm")
print(f"implanted atoms at peak: {implanted_percent:.2f} percent")
print("success")
```

Running it gives:

```
direct cross section a = 0.05 nm^2
stimulated cross section s = 0.80 nm^2; a+s = 0.85 nm^2
dose (1/nm^2), f, single-hit f:
  1  0.0730  0.0488
  2  0.2083  0.0952
  3  0.4099  0.1393
  4  0.6301  0.1813
  6  0.9056  0.2592
  8  0.9814  0.3297
dose for f=0.50: 3.400 /nm^2 = 3.40e+14 /cm^2
dose for f=0.99: 8.740 /nm^2 = 8.74e+14 /cm^2
single-hit dose for f=0.50: 13.86 /nm^2
single-hit dose for f=0.99: 92.10 /nm^2
inflection dose: 3.262 /nm^2
inflection fraction: 0.4688
greatest slope: 0.2258 nm^2
largest closed-form minus ODE error: 3.2e-11
disc-throwing coverage at single-hit half dose: 0.4994
master equation compared at dose: 4.981 /nm^2 (f=0.80)
  mean-field shift, 800 cells: -0.00281
  mean-field shift, 1600 cells: -0.00140
well-mixed lattice, largest error in f: 0.0050
neighbour lattice, dose for f=0.50: 3.83 /nm^2
neighbour lattice, dose for f=0.99: 9.93 /nm^2
  ratios to closed form: 1.13, 1.14
damage peak, width (rough): 100, 50 nm
band edges at 99% dose: 31, 169 nm
integrated amorphous thickness: 139 nm
assumed recovery cross section: 0.05 nm^2
  saturation fraction: 0.941
  dose for f=0.50: 3.60 /nm^2
99% dose if s is 20% smaller: 10.46 /nm^2
ion energy, damage part (rough): 100, 50 keV
peak damage energy at 50% dose: 27 eV/atom
wafer thickness: 0.7 mm
heat capacity (rough): 1.65 J/cm^3/K
beam heat at 99% dose: 14.0 J/cm^2
uncooled temperature rise from 300 K: 121 K
flux: 1e+12 /cm^2/s; time: 874 s
thermal regrowth at hottest point: 1e-14 nm
sputtered depth at one atom per ion: 0.17 nm
implanted atoms at peak: 0.14 percent
success
```
